# Why thick buried oxide raises dopant-induced threshold variance from one third to one: verification in Python

```python
# Result under test: for a depleted doped film at fixed front surface potential,
#   var(V_T) = F q^2 N t/(C^2 A),  F = 1-r+r^2/3,  r = t/(t+b*eps_s/eps_ox).
# N doping, t film thickness, b buried-oxide thickness, C front-oxide capacitance
# per area, A gate area. F -> 1 for thick b if the back surface stays depleted;
# a back surface pinned by holes restores F near 1/3.
# Internal units: nm, V, elementary charge e. Potential zero = neutral film;
# the back-gate voltage is measured from back flat band.
# F and sigma V_T leave out flux from dopants to source and drain, which lowers
# both noticeably for a depleted back even at 500 nm gate length.
import numpy as np
from scipy import constants as sc
from scipy.integrate import simpson
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import j1

eps0 = sc.epsilon_0 / sc.e * 1e-9
eps_s, eps_ox = 11.7 * eps0, 3.9 * eps0
temperature = 300.0
vt = sc.k * temperature / sc.e
doping_cm3, ni_cm3 = 3e17, 1e10
N = doping_cm3 * 1e-21
film, tox, box, side = 40.0, 5.0, 400.0, 500.0
area = side**2
cox = eps_ox / tox
psi_s = 2 * vt * np.log(doping_cm3 / ni_cm3)
depletion = np.sqrt(2 * eps_s * (psi_s - vt) / N)
debye = np.sqrt(eps_s * vt / N)


def solve_film(sheets, thickness, buried, vback, start=None):
    """Nonlinear Poisson equation with holes; sheets = acceptors per area in cells.
    Returns front charge, cell potentials, back-surface potential, hole charge."""
    n = len(sheets)
    h = thickness / n
    x = (np.arange(n) + 0.5) * h
    if start is None:
        psi = psi_s * (1 - np.minimum(x / depletion, 1))**2
    else:
        psi = start.copy()
    c = eps_s / h
    cfront = 2 * c
    cback = 1 / (h / (2 * eps_s) + buried / eps_ox)
    total = np.full(n, 2 * c)
    total[0] = c + cfront
    total[-1] = c + cback
    bands = np.zeros((3, n))
    bands[0, 1:] = c
    bands[2, :-1] = c
    for _ in range(400):
        holes = N * h * np.exp(-psi / vt)
        residual = -total * psi - sheets + holes
        residual[1:] += c * psi[:-1]
        residual[:-1] += c * psi[1:]
        residual[0] += cfront * psi_s
        residual[-1] += cback * vback
        bands[1] = -total - holes / vt
        step = solve_banded((1, 1), bands, -residual, check_finite=False)
        psi = psi + step
        if np.max(np.abs(step)) < 1e-9:
            break
    else:
        raise RuntimeError("Poisson iteration did not converge")
    back_flux = cback * (psi[-1] - vback)
    psi_back = vback + back_flux * buried / eps_ox
    hole_charge = np.sum(N * h * np.exp(-psi / vt))
    return cfront * (psi_s - psi[0]), psi, psi_back, hole_charge


def response(thickness, buried, vback, n):
    """Front, back-potential and hole responses to one added sheet per depth."""
    mean = np.full(n, N * thickness / n)
    base = solve_film(mean, thickness, buried, vback)
    delta = 1e-7
    rows = []
    for i in range(n):
        changed = mean.copy()
        changed[i] += delta
        new = solve_film(changed, thickness, buried, vback, base[1])
        rows.append([(new[j] - base[j]) / delta for j in (0, 2, 3)])
    return (np.arange(n) + 0.5) * thickness / n, np.array(rows), base


def factor_law(buried):
    r = film / (film + buried * eps_s / eps_ox)
    return 1 - r + r**2 / 3


# Weight and variance factor from the solver, from grounded back to thick oxide
ncell = 80
for b in (0.01, 13.0, 100.0, 400.0, 1e6):
    x, resp, _ = response(film, b, 0.5, ncell)
    expected = 1 - x / (film + b * eps_s / eps_ox)
    assert np.max(np.abs(resp[:, 0] - expected)) < 2e-4
    assert abs(np.mean(resp[:, 0]**2) - factor_law(b)) < 2e-4

# With no back path, depth enters the back potential and not the gate charge
x, resp, _ = response(film, 1e9, 0.5, ncell)
assert np.max(np.abs(resp[:, 0] - 1)) < 1e-4
assert np.max(np.abs(resp[:, 1] + x / eps_s)) < 1e-3 * film / eps_s

# Example with depleted back, and back-gate voltage that would bring the back
# potential to zero without holes; with holes F falls gradually, already before it
x, resp_dep, base_dep = response(film, box, 0.0, ncell)
weight_dep = resp_dep[:, 0]
factor_dep = np.mean(weight_dep**2)
assert abs(factor_dep - factor_law(box)) < 2e-4
onset = -(eps_s * psi_s / film - N * film / 2) * box / eps_ox
_, resp_half, base_half = response(film, box, onset / 2, ncell)
assert abs(base_half[2] - base_dep[2] / 2) < 1e-3
assert abs(np.mean(resp_half[:, 0]**2) - factor_law(box)) < 2e-3

# Same thick buried oxide, but holes accumulated at the back
v_acc = -40.0
_, resp_acc, base_acc = response(film, box, v_acc, ncell)
factor_acc = np.mean(resp_acc[:, 0]**2)
assert abs(factor_acc - 1 / 3) < 0.02

# Partly depleted thick film: for dopants in the depletion layer, holes at its edge
# take the missing share; only dopants near the back interface reach the back gate
thick = 150.0
xp, resp_pd, _ = response(thick, box, 0.0, 150)
factor_pd = np.sum(resp_pd[:, 0]**2) * (thick / 150) / depletion
assert abs(factor_pd - 1 / 3) < 0.015
inside = xp < depletion
assert np.max(np.abs(resp_pd[inside, 2] - (1 - resp_pd[inside, 0]))) < 2e-3
back_share = -resp_pd[:, 1] * eps_ox / box
assert np.max(np.abs(resp_pd[:, 0] + resp_pd[:, 2] + back_share - 1)) < 1e-4
share_estimate = eps_ox / eps_s * debye / box * np.exp(-(thick - xp[-1]) / debye)
assert abs(np.max(back_share) / share_estimate - 1) < 0.03
mid = np.argmin(np.abs(xp - depletion / 2))
assert abs(resp_pd[mid, 0] - (1 - xp[mid] / depletion)) < 0.02

# Random dopants: identical sets with depleted and accumulated back surfaces
rng = np.random.default_rng(20)
samples = 4000
counts = rng.poisson(N * film / ncell * area, size=(samples, ncell))
number = counts.sum(axis=1)
vth_dep, vth_acc = np.empty(samples), np.empty(samples)
for i in range(samples):
    sheets = counts[i] / area
    vth_dep[i] = psi_s + solve_film(sheets, film, box, 0.0, base_dep[1])[0] / cox
    vth_acc[i] = psi_s + solve_film(sheets, film, box, v_acc, base_acc[1])[0] / cox
unit_variance = N * film / (cox**2 * area)
mc_dep = np.var(vth_dep, ddof=1) / unit_variance
mc_acc = np.var(vth_acc, ddof=1) / unit_variance
stat = np.sqrt(2 / samples)
assert abs(mc_dep / factor_law(box) - 1) < 5 * stat
assert abs(mc_acc / factor_acc - 1) < 5 * stat
corr_dep = np.corrcoef(number, vth_dep)[0, 1]
corr_acc = np.corrcoef(number, vth_acc)[0, 1]
assert corr_dep > 0.999 and abs(corr_acc - np.sqrt(3) / 2) < 0.03


# Point charge in three dimensions: image sum for flux landing within a radius.
# reflection = 1: no back flux; -1: grounded back; between: dielectric half-space.
def image_fraction(depth, radius, reflection):
    m = np.arange(0, 200001)
    amplitude = (-float(reflection))**m
    def landed(z):
        return 1 - z / np.sqrt(z**2 + radius**2)
    return (np.sum(amplitude * landed(2 * m * film + depth))
            - np.sum(amplitude[1:] * landed(2 * m[1:] * film - depth)))


depth = 0.6 * film
reflection_ox = (eps_s - eps_ox) / (eps_s + eps_ox)
assert abs(image_fraction(depth, 50 * film, 1) - 1) < 1e-4
assert abs(image_fraction(depth, 50 * film, -1) - 0.4) < 1e-4
lost_far = 1 - image_fraction(depth, 50 * film, reflection_ox)
assert abs(lost_far * 50 * film / depth / (eps_ox / eps_s) - 1) < 0.02


def flux_mode(k, depth, buried):
    """Front flux share at lateral wavevector k, front surface at fixed potential."""
    beta = eps_ox / eps_s / np.tanh(k * buried)
    top = (1 + beta) * np.exp(-k * depth) + (1 - beta) * np.exp(-k * (2 * film - depth))
    return top / ((1 + beta) + (1 - beta) * np.exp(-2 * k * film))


def disk_fraction(depth, radius, buried):
    k = np.linspace(1e-9, 40 / depth, 40001)
    return simpson(flux_mode(k, depth, buried) * radius * j1(k * radius), x=k)


radius = side / 2
assert abs(disk_fraction(film, radius, 1e7)
           - image_fraction(film, radius, reflection_ox)) < 2e-4
outside = 1 - disk_fraction(film, radius, box)


# Local surface-potential fluctuation below threshold at fixed gate voltage
def surface_green(k, depth):
    beta = eps_ox / eps_s / np.tanh(k * box)
    decay = (1 - beta) * np.exp(-2 * k * film)
    film_admittance = eps_s * k * ((1 + beta) - decay) / ((1 + beta) + decay)
    return flux_mode(k, depth, box) / (film_admittance + eps_ox * k / np.tanh(k * tox))


def layered_eps(length, h):
    centre = (np.arange(int(round(length / h))) + 0.5) * h
    return np.where((centre > tox) & (centre < tox + film), eps_s, eps_ox)


h = 0.25
e = layered_eps(tox + film + box, h)
k_test, depth_test = 0.05, 10.0
bands = np.zeros((3, len(e) - 1))
bands[1] = (e[:-1] + e[1:]) * (1 / h + k_test**2 * h / 2)
bands[0, 1:] = -e[1:-1] / h
bands[2, :-1] = -e[1:-1] / h
source = np.zeros(len(e) - 1)
source[int(round((tox + depth_test) / h)) - 1] = 1
green_grid = solve_banded((1, 1), bands, source)[int(round(tox / h)) - 1]
assert abs(green_grid / surface_green(k_test, depth_test) - 1) < 1e-3
u, gauss = np.polynomial.legendre.leggauss(200)
u, gauss = (u + 1) / 2, gauss / 2
depths, depth_weights = film * u**2, 2 * film * u * gauss
logk = np.linspace(np.log(1e-5), np.log(20), 2001)
spectrum = []
for k in np.exp(logk):
    spectrum.append(k**2 / (2 * np.pi)
                    * np.sum(depth_weights * surface_green(k, depths)**2))
local_rms = np.sqrt(N * simpson(np.array(spectrum), x=logk))

# Electron-layer depth: correction if electron charge, not potential, is fixed
field = base_dep[0] / eps_s
z = np.linspace(0, film, 8001)


def energy(f, position):
    return f * position - N * position**2 / (2 * eps_s)


boltz = np.exp(-energy(field, z) / vt)
layer = simpson(boltz, x=z)
depth_classical = simpson(z * boltz, x=z) / layer
df = 1e-3 * field
i_plus = simpson(np.exp(-energy(field + df, z) / vt), x=z)
i_minus = simpson(np.exp(-energy(field - df, z) / vt), x=z)
assert abs(-vt * np.log(i_plus / i_minus) / (2 * df) / depth_classical - 1) < 1e-3
mass = 0.92
kinetic = sc.hbar**2 / (2 * mass * sc.m_e * sc.e) * 1e18
hz = film / 1600
zq = np.arange(1, 1600) * hz


def lowest_level(f):
    value, vector = eigh_tridiagonal(2 * kinetic / hz**2 + energy(f, zq),
                                     np.full(len(zq) - 1, -kinetic / hz**2),
                                     select='i', select_range=(0, 0))
    return value[0], np.sum(zq * vector[:, 0]**2)


level, depth_quantum = lowest_level(field)
slope = (lowest_level(field + df)[0] - lowest_level(field - df)[0]) / (2 * df)
assert abs(slope / depth_quantum - 1) < 1e-3
extra_classical = cox * depth_classical / eps_s
extra_quantum = cox * depth_quantum / eps_s
electron_ratio = N * layer / (N * film)

# Lateral decay length of source/drain influence for no flux into the back oxide
e = layered_eps(tox + film, h)
right = np.append(e[1:], 0.0)
lateral_mass = (e + right) * h / 2
diag = (e + right) / h / lateral_mass
off = -e[1:] / h / np.sqrt(lateral_mass[:-1] * lateral_mass[1:])
kappa2 = eigh_tridiagonal(diag, off, eigvals_only=True,
                          select='i', select_range=(0, 0))[0]
kappa = brentq(lambda q: eps_s * np.tan(q * film) - eps_ox / np.tan(q * tox),
               1e-5, np.pi / (2 * film) - 1e-8)
assert abs(np.sqrt(kappa2) / kappa - 1) < 1e-3

sigma_unit = np.sqrt(unit_variance) * 1e3
sigma_dep = sigma_unit * np.sqrt(factor_dep)
sigma_acc = sigma_unit * np.sqrt(factor_acc)
box_field_acc = abs(base_acc[2] - v_acc) / box * 10


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Temperature", temperature, "K")
show("Acceptor doping", doping_cm3, "cm^-3")
show("Intrinsic density, round input", ni_cm3, "cm^-3")
show("Relative permittivity, silicon", eps_s / eps0)
show("Relative permittivity, oxide", eps_ox / eps0)
show("Film thickness", film, "nm")
show("Front oxide thickness", tox, "nm")
show("Buried oxide thickness", box, "nm")
show("Gate width and length", side, "nm")
show("Thermal voltage", vt * 1e3, "mV")
show("Fixed front surface potential", psi_s, "V")
show("Depletion width in a thick film", depletion, "nm")
show("Debye length", debye, "nm")
show("Front capacitance", cox * sc.e * 1e20, "uF/cm2")
show("Mean dopant number", N * film * area, "", 5)
show("Dopant charge over front capacitance", N * film / cox, "V")
show("V_T shift per dopant at weight one", 1e6 / (cox * area), "uV")
show("Back surface potential, back gate 0 V", base_dep[2], "V")
show("Ratio r", film / (film + box * eps_s / eps_ox))
show("Weight of deepest cell, depleted back", weight_dep[-1])
show("Factor F from law", factor_law(box))
show("Factor F from Poisson solver", factor_dep)
show("Factor F from random dopants", mc_dep)
show("Sigma V_T for F = 1", sigma_unit, "mV")
show("Sigma V_T, depleted back", sigma_dep, "mV")
show("Sigma V_T for F = 1/3", sigma_unit / np.sqrt(3), "mV")
show("Matching coefficient, depleted back", sigma_dep * side / 1e3, "mV um")
show("Back gate for zero back potential, holes omitted", onset, "V")
show("Accumulating back-gate voltage", v_acc, "V")
show("Factor F, accumulated back, solver", factor_acc)
show("Factor F, accumulated back, random", mc_acc)
show("Sigma V_T, accumulated back", sigma_acc, "mV")
show("Correlation V_T-number, depleted", corr_dep, "", 5)
show("Correlation V_T-number, accumulated", corr_acc)
show("Random dopant sets", samples)
show("Partly depleted film thickness", thick, "nm")
show("Factor, partly depleted film", factor_pd)
show("Probe depth in partly depleted film", xp[mid], "nm")
show("Front share at probe depth", resp_pd[mid, 0])
show("Hole share at probe depth", resp_pd[mid, 2])
show("Largest back-gate share, partly depleted", np.max(back_share))
show("Local surface-potential rms", local_rms * 1e3, "mV")
show("Electron depth, classical", depth_classical, "nm")
show("Electron depth, lowest quantum level", depth_quantum, "nm")
show("Electron mass for level, in m_e", mass)
show("Lowest level above surface band edge", level * 1e3, "meV")
show("Extra weight, classical layer", extra_classical)
show("Extra weight, lowest quantum level only", extra_quantum)
show("Electron/dopant charge at threshold", electron_ratio)
show("Collection radius for back dopant", radius, "nm")
show("Flux share not landing on front within that radius", outside)
show("Source/drain decay length, no back-oxide flux", 1 / kappa, "nm")
show("Front oxide field", base_dep[0] / eps_ox * 10, "MV/cm")
show("Silicon surface field", field * 10, "MV/cm")
show("Buried oxide field, accumulated", box_field_acc, "MV/cm")
print("ALL CHECKS PASSED")
```

It prints:

```
Temperature: 300 K
Acceptor doping: 3e+17 cm^-3
Intrinsic density, round input: 1e+10 cm^-3
Relative permittivity, silicon: 11.7
Relative permittivity, oxide: 3.9
Film thickness: 40 nm
Front oxide thickness: 5 nm
Buried oxide thickness: 400 nm
Gate width and length: 500 nm
Thermal voltage: 25.85 mV
Fixed front surface potential: 0.8902 V
Depletion width in a thick film: 61.04 nm
Debye length: 7.464 nm
Front capacitance: 0.6906 uF/cm2
Mean dopant number: 3000
Dopant charge over front capacitance: 0.2784 V
V_T shift per dopant at weight one: 92.8 uV
Back surface potential, back gate 0 V: 0.5022 V
Ratio r: 0.03226
Weight of deepest cell, depleted back: 0.9679
Factor F from law: 0.9681
Factor F from Poisson solver: 0.9681
Factor F from random dopants: 0.9681
Sigma V_T for F = 1: 5.083 mV
Sigma V_T, depleted back: 5.001 mV
Sigma V_T for F = 1/3: 2.934 mV
Matching coefficient, depleted back: 2.5 mV um
Back gate for zero back potential, holes omitted: -15.57 V
Accumulating back-gate voltage: -40 V
Factor F, accumulated back, solver: 0.3232
Factor F, accumulated back, random: 0.3241
Sigma V_T, accumulated back: 2.89 mV
Correlation V_T-number, depleted: 0.99996
Correlation V_T-number, accumulated: 0.8564
Random dopant sets: 4000
Partly depleted film thickness: 150 nm
Factor, partly depleted film: 0.3347
Probe depth in partly depleted film: 30.5 nm
Front share at probe depth: 0.5003
Hole share at probe depth: 0.4997
Largest back-gate share, partly depleted: 0.005782
Local surface-potential rms: 26.7 mV
Electron depth, classical: 1.474 nm
Electron depth, lowest quantum level: 2.064 nm
Electron mass for level, in m_e: 0.92
Lowest level above surface band edge: 56.39 meV
Extra weight, classical layer: 0.09826
Extra weight, lowest quantum level only: 0.1376
Electron/dopant charge at threshold: 0.03533
Collection radius for back dopant: 250 nm
Flux share not landing on front within that radius: 0.06017
Source/drain decay length, no back-oxide flux: 34.53 nm
Front oxide field: 0.5693 MV/cm
Silicon surface field: 0.1898 MV/cm
Buried oxide field, accumulated: 0.9976 MV/cm
ALL CHECKS PASSED
```
